# Adiabatic Inverse-Susceptibility Slopes at a Second-Order Ferroelectric Transition

A ferroelectric crystal whose polarization vanishes continuously on heating is held near its transition temperature while a small alternating voltage measures its capacitance. Above the transition the inverse susceptibility falls linearly towards zero on cooling, and below it rises again. Elementary Landau theory gives the lower branch twice the slope of the upper one. That factor assumes that the crystal stays at the bath temperature throughout each cycle. If the voltage alternates fast enough, heat has little time to leave, and below the transition a change of polarization changes the temperature. The slope ratio of a thermally isolated crystal must therefore be worked out separately.

## The model and the isothermal slopes

Consider a uniform single domain whose polarization \(P\) lies along one axis, at zero stress. Near the transition temperature \(T_0\) let its free energy per volume be

\[
F(T,P)=F_0(T)+\tfrac12 aP^2+\tfrac14 bP^4,\qquad a=a_0(T-T_0), \tag{1}
\]

with constants \(a_0>0\) and \(b>0\). This is a mean-field description. The coefficient \(b\) is the stress-free one, meaning that the crystal may change its shape as \(P\) changes.

Since \(dF=-S\,dT+E\,dP\), where \(S\) is the entropy per volume, the field is

\[
E=\left(\frac{\partial F}{\partial P}\right)_T=aP+bP^3. \tag{2}
\]

The susceptibility is defined here as \(\chi=dP/dE\), so it contains the factor \(\varepsilon_0\). Its inverse is a stiffness, \(K=dE/dP\). The isothermal stiffness follows from (2):

\[
K_T=\left(\frac{\partial E}{\partial P}\right)_T=a+3bP^2. \tag{3}
\]

With no bias field, (2) requires \(P(a+bP^2)=0\). Above \(T_0\), \(a>0\) and the real solution is \(P=0\). Below \(T_0\), the state \(P=0\) has \(K_T=a<0\) and is unstable. The other two solutions obey

\[
P^2=-\frac ab=\frac{a_0(T_0-T)}{b}. \tag{4}
\]

Inserting (4) in (3) gives \(K_T=a-3a=-2a>0\), so these states are stable. Hence

\[
K_T=\begin{cases}a_0(T-T_0), & T>T_0,\\ 2a_0(T_0-T), & T<T_0.\end{cases} \tag{5}
\]

The slopes are \(+a_0\) and \(-2a_0\), with magnitude ratio 2.

## The temperature change at constant entropy

The entropy is minus the temperature derivative of (1) at fixed \(P\):

\[
S=-\left(\frac{\partial F}{\partial T}\right)_P=-F_0'(T)-\tfrac12a_0P^2. \tag{6}
\]

Polarization lowers the entropy, as expected of an ordered state. The heat capacity per volume at fixed polarization is

\[
C=T\left(\frac{\partial S}{\partial T}\right)_P=-TF_0''(T). \tag{7}
\]

It is positive and, in this model, independent of \(P\), because \(a\) is linear in \(T\). From (6) and (7), a small change of state alters the entropy by

\[
dS=\frac CT\,dT-a_0P\,dP. \tag{8}
\]

In a reversible adiabatic change \(dS=0\), so

\[
\left(\frac{\partial T}{\partial P}\right)_S=\frac{Ta_0P}{C}. \tag{9}
\]

Increasing the magnitude of an existing polarization warms the crystal, and decreasing it cools the crystal. At \(P=0\) there is no first-order temperature change.

## The adiabatic slopes

Along the adiabatic path \(E\) changes both because \(P\) changes and because \(T\) follows it. The chain rule gives

\[
K_S=\left(\frac{\partial E}{\partial P}\right)_S
=K_T+\left(\frac{\partial E}{\partial T}\right)_P\left(\frac{\partial T}{\partial P}\right)_S. \tag{10}
\]

By (2), \((\partial E/\partial T)_P=a_0P\). With (9),

\[
K_S=K_T+\frac{Ta_0^2P^2}{C}. \tag{11}
\]

Two factors of \(P\) appear, so the added term has the same sign in both domain orientations and cannot be negative. Its meaning is direct: raising \(|P|\) warms the crystal, a warmer crystal needs a larger field to hold the same polarization, and the response is stiffer.

Above \(T_0\), at zero bias, \(P=0\) and \(K_S=K_T=a_0(T-T_0)\). Below \(T_0\), inserting (4) and (5) in (11) gives

\[
K_S=a_0(T_0-T)\left[2+\frac{Ta_0^2}{bC}\right]. \tag{12}
\]

Both branches vanish at \(T_0\), so adiabatic conditions do not move the divergence of the susceptibility. Differentiating (12) by the product rule gives

\[
\frac{dK_S}{dT}=-a_0\left[2+\frac{Ta_0^2}{bC}\right]
+a_0(T_0-T)\frac{d}{dT}\left[\frac{Ta_0^2}{bC}\right]. \tag{13}
\]

If \(C(T)\) is smooth, the last term vanishes as \(T\to T_0\). Dividing the magnitude of the remaining slope by the upper slope \(a_0\) yields

\[
\boxed{\;R_S=\frac{|dK_S/dT|_{T_0^-}}{|dK_S/dT|_{T_0^+}}
=2+\frac{T_0a_0^2}{bC(T_0)}\;} \tag{14}
\]

The excess over two is small when \(C\gg T_0a_0^2/b\): the crystal then has enough heat capacity to absorb the heat with little change of temperature.

## Relation to the heat-capacity jump

The excess can be expressed through calorimetric quantities. At fixed field, \(P\) adjusts as \(T\) changes, so the heat capacity is

\[
C_E=T\left(\frac{\partial S}{\partial T}\right)_E
=C+T\left(\frac{\partial S}{\partial P}\right)_T\left(\frac{\partial P}{\partial T}\right)_E. \tag{15}
\]

Equality of the mixed derivatives of \(F\) gives \((\partial S/\partial P)_T=-(\partial E/\partial T)_P\). Setting \(dE=(\partial E/\partial T)_P\,dT+K_T\,dP=0\) gives \((\partial P/\partial T)_E=-(\partial E/\partial T)_P/K_T\). The two minus signs cancel:

\[
C_E=C+\frac{T}{K_T}\left(\frac{\partial E}{\partial T}\right)_P^2. \tag{16}
\]

For a general smooth \(F(T,P)\), the argument leading to (11) gives \(K_S=K_T+(T/C)(\partial E/\partial T)_P^2\). Dividing this by \(K_T\), and (16) by \(C\), produces the same right-hand side, so

\[
\frac{K_S}{K_T}=\frac{C_E}{C}. \tag{17}
\]

This identity does not depend on the quartic form. For the quartic model below \(T_0\), (16) becomes

\[
C_E-C=\frac{Ta_0^2P^2}{2a_0(T_0-T)}=\frac{Ta_0^2}{2b}. \tag{18}
\]

Above \(T_0\) the difference is zero. The zero-field heat capacity therefore jumps by \(\Delta C=T_0a_0^2/(2b)\), and (14) can be written

\[
R_S=2\left(1+\frac{\Delta C}{C}\right). \tag{19}
\]

## Higher terms, the tricritical case and a bias field

Suppose that \(F\) also contains \(cP^6/6\), and that \(a=a_0(T-T_0)+a_2(T-T_0)^2\). Write \(t=T_0-T>0\). Equilibrium now requires \(a+bP^2+cP^4=0\), so \(P^2=a_0t/b+O(t^2)\). Eliminating \(a\) from the second derivative of \(F\) gives

\[
K_T=a+3bP^2+5cP^4=2bP^2+4cP^4=2a_0t+O(t^2). \tag{20}
\]

The thermal term is already proportional to \(P^2\), hence to \(t\), at leading order. The changes in \(T\), \(C\) and \((\partial E/\partial T)_P/P\) away from their values at \(T_0\) supply further factors of \(t\). The limiting ratio (14) is therefore unchanged.

A numerical test of this used, in dimensionless units, \(T_0=1.5\), \(a_0=1\), \(b=0.8\), \(a_2=0.3\), \(c=0.5\) and \(C(T,0)=2[1+0.6(T-T_0)/T_0]\). Following the constant-entropy path numerically gave \(R_S=2.9375\). Equation (14) gives \(2+1.5/(0.8\times2)=2.9375\).

The argument needs \(cP^2\ll b\), or \(t\ll b^2/(a_0c)\) for \(c>0\). This range shrinks as \(b\) decreases. At the tricritical point, \(b=0\), equilibrium gives \(P^2=(a_0t/c)^{1/2}\) for \(a_2=0\). Then \(K_T=4cP^4=4a_0t\), while the thermal term is

\[
\frac{Ta_0^2P^2}{C}=\frac{Ta_0^2}{C}\left(\frac{a_0t}{c}\right)^{1/2}. \tag{21}
\]

The square root dominates as \(t\to0\), and the adiabatic slope diverges. This agrees with the growth of (14) as \(b\to0\).

A bias field changes the result in another way, since it induces polarization above \(T_0\) too. For the quartic model, (3) and (11) give

\[
\frac{K_S}{K_T}=1+\frac{Ta_0^2}{C}\,\frac{P^2}{a+3bP^2}. \tag{22}
\]

At \(T=T_0\), where \(a=0\), a nonzero bias gives \(K_S/K_T=1+T_0a_0^2/(3bC)\). The stiffness no longer vanishes there, and the sharp change of slope is rounded. Equation (14) therefore requires zero bias, and a test signal small enough for a linear response. Below \(T_0\) this means that \(P\) changes by a small fraction of its equilibrium value. Above \(T_0\), where that value is zero, it means \([b+Ta_0^2/(2C)]P^2\ll a\). The second term in the bracket arises because the crystal warms by \(Ta_0P^2/(2C)\) to lowest order as \(P\) grows from zero.

## A worked example

Take \(T_0=900\) K, \(a_0=0.070\) kV/cm per µC/cm² per K, \(b=0.016\) kV/cm per (µC/cm²)³ and \(C=3.90\) J/(cm³ K). The product of kV/cm and µC/cm² is mJ/cm³, so \(C=3900\) mJ/(cm³ K) in the formulas.

At \(T=895\) K, 5 K below the transition, (4) gives

\[
P=\sqrt{\frac{0.070\times5}{0.016}}=4.68\ \text{µC/cm}^2. \tag{23}
\]

From (9), the temperature changes by

\[
\left(\frac{\partial T}{\partial P}\right)_S=\frac{895\times0.070\times4.677}{3900}
=0.0751\ \text{K per µC/cm}^2. \tag{24}
\]

A polarization increase of 0.1 µC/cm² thus warms the crystal by about 7.5 mK. This is small beside the distance of 5 K from the transition, but it acts on a soft response. In kV/cm per µC/cm²,

\[
K_T=2(0.070)(5)=0.700,\qquad
K_S-K_T=(0.070)(4.677)(0.0751)=0.0246. \tag{25}
\]

Hence \(K_S=0.725\), or 3.5% above \(K_T\). The relative susceptibility \(\chi/\varepsilon_0\) falls from about 16,100 to 15,600. At 5 K above the transition both stiffnesses equal 0.350.

The limiting excess is

\[
\frac{T_0a_0^2}{bC}=\frac{900\,(0.070)^2}{0.016\times3900}=0.0707, \tag{26}
\]

so \(R_S=2.071\). The slopes are \(+0.070\) and \(-0.145\) kV/cm per µC/cm² per K. A numerical constant-entropy calculation with the same inputs also gives 2.071. The heat-capacity jump is \(0.0353C=0.138\) J/(cm³ K), and twice 0.0353 recovers the excess.

## Frequency and mechanical conditions

The words "adiabatic" and "stress-free" define a frequency window. Its position is estimated here with rough assumed material data.

For a slab of thickness \(L\) whose faces are held at the bath temperature, the slowest thermal mode varies as \(\sin(\pi x/L)\). With thermal diffusivity \(D\), the diffusion equation gives it the decay rate \(\pi^2D/L^2\). The corresponding frequency is

\[
f_{\rm th}=\frac{1}{2\pi}\frac{\pi^2D}{L^2}=\frac{\pi D}{2L^2}. \tag{27}
\]

For \(L=1\) mm and \(D=0.006\) cm²/s this is 0.94 Hz. A single domain responds nearly adiabatically well above it.

A crystal divided into opposite domains of equal width \(w\) behaves differently. The same field changes \(P\) by the same signed amount in each domain, but by (9) the temperature changes have opposite signs. The domain walls then stay at the mean temperature, and (27) applies with \(L\) replaced by \(w\). For \(w=10\) µm the frequency is 9.4 kHz. Well below it, heat exchange between domains removes the thermal excess even if the crystal as a whole is isolated. The ratio need not return to 2, however. The same field changes the strain by opposite amounts in opposite domains, so narrow domains joined along their walls hold each other's strain along the walls fixed, even at low frequency. The strain normal to the walls can remain free. If the single strain of the model below lies along the walls, this adds the elastic term (28) to the ratio.

The upper limit is mechanical. Above the piezoelectric resonances the strain cannot follow \(P\). In a one-strain model the additional energy is \(\tfrac12Y(s-QP^2)^2\), where \(Y\) is an elastic stiffness, \(Q\) an electrostrictive coefficient and \(s\) the strain. Free strain relaxes to \(s=QP^2\). If \(s\) is then held at this value, the second derivative with respect to \(P\) is \(Y(2QP)^2\), because the term containing \(s-QP^2\) vanishes. Dividing by \(a_0(T_0-T)\) and using (4), the isothermal ratio gains

\[
\frac{4YQ^2P^2}{a_0(T_0-T)}=\frac{4YQ^2}{b}. \tag{28}
\]

With \(Y=250\) GPa and \(Q=0.02\) m⁴/C², this is 0.25, more than three times the thermal excess. A free bar of length 1 mm and density 7.45 g/cm³ has its lowest longitudinal resonance near \(\sqrt{Y/\rho}/(2L)\), or about 2.9 MHz. Here \(Y\) is the stiffness at fixed polarization; at fixed field the bar is somewhat softer and the resonance slightly lower. A ratio above two is therefore not by itself evidence of adiabatic heating.

## Comparison with lithium tantalate

The example's parameters are rounded values in the regime of lithium tantalate, a uniaxial ferroelectric with a transition near 900 K that depends on composition. They are not a fit. The model's Curie constant is \(1.6\times10^5\) K, and its extrapolated polarization at 300 K is 51 µC/cm², near the rough real value of 50 µC/cm². Departures from a single domain or from free strain would matter on the scale of the effect: fast heat exchange between domains would remove the excess of 0.071, while clamping, by neighbouring domains or above the piezoelectric resonances, would add roughly 0.25. The latter estimate scales as \(Q^2\) and is correspondingly uncertain. Domain walls that move with the field, which the model leaves out, would add to the susceptibility and lower the measured stiffness below \(T_0\). In domains 10 µm wide, 5 K below \(T_0\), a wall displacement of about 0.5 nm in a field of 0.01 kV/cm would be enough to cancel the thermal excess.

Conduction matters at this temperature. For an assumed conductivity \(\sigma=10^{-6}\) S/cm, conduction and polarization currents are equal at \(f=\sigma K_T/(2\pi)\approx110\) Hz at 895 K. A single-domain measurement is thus easiest well above 110 Hz, and it must stay well below 2.9 MHz. At lower frequencies the capacitive current has to be separated by its phase from a larger conduction current.

Reading the ratio from points 5 K on either side of \(T_0\) requires an accurate \(T_0\). If \(T_0\) is taken 0.1 K too low, the points lie 5.1 K below and 4.9 K above the true transition, and the isothermal ratio becomes \(2\times5.1/4.9=2.08\). This error exceeds the excess sought. Slopes fitted separately to the two branches avoid it. Two other errors are smaller. A \(P^6\) force equal to 10% of the \(P^4\) force at the model's 300 K polarization shifts the isothermal ratio by \(+0.0017\). A background relative permittivity of 40, added to the susceptibility, shifts it by \(-0.0025\).

Fluctuations are less easily dismissed. If \(p\) is a fluctuation about \(P\) with \(\langle p\rangle=\langle p^3\rangle=0\), averaging \(b(P+p)^3\) gives \(bP^3+3bP\langle p^2\rangle\), so at \(P=0\) the stiffness gains \(3b\langle p^2\rangle\). At Gaussian level above \(T_0\),

\[
\langle p^2\rangle=k_BT\int\frac{d^3q}{(2\pi)^3}\,
\frac{1}{a+gq^2+\cos^2\theta/(\varepsilon_0\varepsilon_b)}. \tag{29}
\]

Here \(g\) measures the energy cost of polarization gradients, \(\theta\) is the angle between \(\mathbf q\) and the polar axis, and \(\varepsilon_b=40\). At fixed \(k_BT\), \(\langle p^2\rangle\) grows ever faster as \(a\) decreases, so the slope of \(K\) falls towards the transition. With \(g=a_0T_0\xi_0^2\), \(\xi_0=0.4\) nm and a wavevector cutoff of 6.28 nm⁻¹, the slope at \(T_0+1\) K is lower than at \(T_0+10\) K by about 5% of \(a_0\). This figure depends strongly on the assumed \(\xi_0\): it is about 12% for 0.3 nm and 2.6% for 0.5 nm. The excess sought is 3.5% of the isothermal lower slope. The estimate covers the upper side alone and does not give the corrected ratio. Below the transition \(P\) is nonzero and the fluctuations change with it, which adds a further term to the stiffness. Equal temperature ranges on the two sides therefore do not remove the error, and a small excess cannot safely be inferred from the slope ratio alone.

Comparing \(K_S\) and \(K_T\) at one temperature is cleaner, because (17) holds without the quartic expansion. It needs an isothermal measurement as well. For the 1 mm crystal that would lie below 0.94 Hz, where conduction dominates. By (27), a plate 20 µm thick with well-cooled faces raises the thermal frequency by \(50^2\), to about 2.4 kHz. This opens a limited range between conduction and adiabatic response, provided that the plate remains a single domain and can still strain freely. Faces bonded to a stiff heat sink would clamp it, and clamping can raise the stiffness by more than the adiabatic heating does. The numerical output below lists the inputs and results of the worked example.

## Computed values

```
INPUTS (rough, regime of lithium tantalate)
T0 = 900 K
a0 = 0.070 kV/cm per uC/cm2 per K
b = 0.016 kV/cm per (uC/cm2)^3
C = 3.90 J/(cm3 K)
Curie constant 1/(eps0 a0) = 1.61e+05 K
quartic-model P at 300 K = 51.2 uC/cm2
WORKED POINT, T0 - T = 5 K, T = 895 K
P = 4.677 uC/cm2
(dT/dP)_S = 0.0751 K per uC/cm2
K_T below = 0.7000 kV/cm per uC/cm2
K_S - K_T below = 0.0246 kV/cm per uC/cm2
K_S below = 0.7246 kV/cm per uC/cm2
K_S = K_T at T0 + 5 K = 0.3500 kV/cm per uC/cm2
relative chi_T below = 16134 (no unit)
relative chi_S below = 15587 (no unit)
K_S/K_T at this point = 1.0351
MAIN RESULT
excess T0 a0^2/(b C) = 0.0707
adiabatic slope ratio, formula = 2.0707
adiabatic slope ratio, numerical = 2.0707
slope above T0 = 0.0700 kV/cm per uC/cm2 per K
adiabatic slope below T0 = -0.1449 kV/cm per uC/cm2 per K
heat-capacity jump = 0.1378 J/(cm3 K)
jump / C = 0.0353
general model 1: numerical 2.93750, formula 2.93750
general model 2: numerical 2.22533, formula 2.22533
NEGLECTED EFFECTS (rough assumed inputs)
P^6 force / P^4 force at P(300 K), assumed = 0.10
shift of isothermal 5 K ratio by P^6 = +0.0017
background relative permittivity = 40
shift of isothermal 5 K ratio by background = -0.0025
Y = 250 GPa, Q = 0.020 m4/C2
clamping adds to ratio 4 Y Q^2/b = 0.250
crystal thickness = 1.0 mm
domain width = 10 um
thermal diffusivity = 0.0060 cm2/s
density = 7.45 g/cm3
heat-loss frequency, electrodes = 0.94 Hz
heat-exchange frequency, domains = 9.42 kHz
piezoelectric resonance = 2.90 MHz
conductivity = 1.0e-06 S/cm
conduction frequency at T0 - 5 K = 111 Hz
correlation length scale = 0.4 nm
wavevector cutoff = 6.28 1/nm
fluctuation slope drift, T0+10 K to T0+1 K = 5.1 %
```
